# Exact Dirac traces with γ5 from bit masks: test program

```python
"""
Result under test: ordered products of distinct Dirac matrices, labelled by
bit masks, multiply as  e_A e_B = sign(A,B) e_(A xor B), and this evaluates
traces with gamma5 exactly, with a fixed number of multiplications per factor.

Bits 0..3 of a mask: gamma^0..gamma^3 (upper index), metric (+,-,-,-).
Bit 4 of a mask: the imaginary unit i, which commutes with everything.
gamma5 = i gamma^0 gamma^1 gamma^2 gamma^3 is therefore mask 31.
A multivector is a dictionary {mask: real coefficient}.
Vectors are given by contravariant components (v^0, v^1, v^2, v^3).
Scattering example: momenta in units of m c, atomic units for the cross
section, Z = charge of the fixed scattering centre.
"""
import random
from fractions import Fraction as F
from itertools import permutations
from math import factorial, pi, sqrt, log2

import numpy as np
import sympy as sp
from scipy.constants import physical_constants as pc
from scipy.integrate import quad

METRIC = (1, -1, -1, -1)


def sign_counts(A, B):
    a, b = A & 15, B & 15
    swaps = sum(((a >> k) & b).bit_count() for k in (1, 2, 3))
    negative_squares = (A & B & 30).bit_count()
    return swaps, negative_squares


SIGN = [[(-1) ** sum(sign_counts(A, B)) for B in range(32)]
        for A in range(32)]


def multiply(X, Y):
    out = {}
    for A, x in X.items():
        for B, y in Y.items():
            term = x * y
            if SIGN[A][B] < 0:
                term = -term
            out[A ^ B] = out.get(A ^ B, 0) + term
    return out


def product(factors):
    state = {0: 1}
    for factor in factors:
        state = multiply(state, factor)
    return state


def trace(X):
    """Real and imaginary part of the Dirac trace."""
    return 4 * X.get(0, 0), 4 * X.get(16, 0)


def slash(v):
    return {1 << m: METRIC[m] * v[m] for m in range(4)}


GAMMA5 = {31: 1}
GAMMA0 = {1: 1}

# ---- independent side: Dirac matrices, complex numbers as real blocks ----
sigma = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
one2 = np.eye(2)
beta = np.kron(sigma[2], one2)
alpha_matrices = [np.kron(sigma[0], s) for s in sigma]
gamma = [beta] + [beta @ a for a in alpha_matrices]


def real_block(M):
    M = np.asarray(M, complex)
    return np.rint(np.block([[M.real, -M.imag],
                             [M.imag, M.real]])).astype(np.int64)


G = [real_block(g) for g in gamma]
UNIT_I = real_block(1j * np.eye(4))


def matrix_of_mask(mask):
    M = np.eye(8, dtype=np.int64)
    for m in range(4):
        if mask >> m & 1:
            M = M @ G[m]
    return M @ UNIT_I if mask & 16 else M


BLADE = [matrix_of_mask(A) for A in range(32)]
BLADE_OBJECT = [M.astype(object) for M in BLADE]


def matrix_trace(M):
    return (sum(M[i, i] for i in range(4)),
            sum(M[4 + i, i] for i in range(4)))


def matrix_product_trace(factors):
    M = np.eye(8, dtype=np.int64).astype(object)
    for factor in factors:
        M = M @ sum(c * BLADE_OBJECT[A] for A, c in factor.items())
    return matrix_trace(M)


# gamma5 mask is the usual off-diagonal matrix of the Dirac representation
assert np.array_equal(BLADE[31], real_block(np.kron(sigma[0], one2)))

# antisymmetrized products equal ordered products in an orthonormal frame
for A in range(16):
    indices = [m for m in range(4) if A >> m & 1]
    total = np.zeros((8, 8), dtype=np.int64)
    for order in permutations(indices):
        inversions = sum(order[i] > order[j] for i in range(len(order))
                         for j in range(i + 1, len(order)))
        M = np.eye(8, dtype=np.int64)
        for m in order:
            M = M @ G[m]
        total += (-1) ** inversions * M
    assert np.array_equal(total, factorial(len(indices)) * BLADE[A])

# multiplication table, all pairs
pairs_checked = 0
for A in range(32):
    for B in range(32):
        assert np.array_equal(BLADE[A] @ BLADE[B], SIGN[A][B] * BLADE[A ^ B])
        pairs_checked += 1

# traces of single basis elements
for A in range(32):
    assert matrix_trace(BLADE[A]) == trace({A: 1})

# contraction of an index pair around an element of grade k
contraction_factors = {}
for A in range(16):
    k = A.bit_count()
    contracted = sum(METRIC[m] * G[m] @ BLADE[A] @ G[m] for m in range(4))
    factor = (-1) ** k * (4 - 2 * k)
    assert np.array_equal(contracted, factor * BLADE[A])
    contraction_factors[k] = int(np.sum(contracted * BLADE[A])
                                 // np.sum(BLADE[A] * BLADE[A]))

# random strings with masses and gamma5 insertions, exact comparison
rng = random.Random(12)


def random_vector():
    return [rng.randint(-9, 9) for _ in range(4)]


strings_checked = 0
for length in list(range(1, 21)) + [60]:
    for repeat in range(3):
        factors = []
        for _ in range(length):
            factor = slash(random_vector())
            if rng.random() < 0.5:
                factor[0] = rng.randint(1, 5)
            factors.append(factor)
            if rng.random() < 0.4:
                factors.append(GAMMA5)
        assert trace(product(factors)) == matrix_product_trace(factors)
        strings_checked += 1

# pairing expansion without gamma5
leaves = 0


def dot(a, b):
    return sum(METRIC[m] * a[m] * b[m] for m in range(4))


def pairing_sum(vectors):
    global leaves
    if not vectors:
        leaves += 1
        return 1
    return sum((-1) ** (k - 1) * dot(vectors[0], vectors[k])
               * pairing_sum(vectors[1:k] + vectors[k + 1:])
               for k in range(1, len(vectors)))


pairing_terms = {}
for length in (4, 6, 8, 10):
    vectors = [random_vector() for _ in range(length)]
    leaves = 0
    expected = 4 * pairing_sum(vectors)
    pairing_terms[length] = leaves
    assert trace(product([slash(v) for v in vectors])) == (expected, 0)

# gamma5 with four vectors is a determinant
for _ in range(10):
    vectors = [random_vector() for _ in range(4)]
    det = int(sp.Matrix(vectors).det())
    assert trace(product([GAMMA5] + [slash(v) for v in vectors])) \
        == (0, 4 * det)


# cost: count the multiplications that are really carried out
class Counted(int):
    calls = 0

    def __rmul__(self, other):
        Counted.calls += 1
        return int(self) * other


def measured_cost(length):
    Counted.calls = 0
    factors = [{A: Counted(c) for A, c in slash(random_vector()).items()}
               for _ in range(length)]
    state = product(factors)
    return Counted.calls, max(abs(c) for c in state.values()).bit_length()


costs = {n: measured_cost(n) for n in (10, 50, 100, 200)}
assert costs[100][0] - costs[50][0] == 32 * 50
assert costs[200][0] - costs[100][0] == 32 * 100
assert 1.6 < costs[200][1] / costs[100][1] < 2.4   # random-string scatter
assert all(bits <= n * log2(36) + 1 for n, (_, bits) in costs.items())

# cancellation: exact integers against double precision
N = 10 ** 12
offsets = [[0, 1, 2, 3], [1, 3, 0, 2], [2, 0, 1, 5], [3, 2, 7, 1]]
large = [[N + x for x in row] for row in offsets]
exact_large = trace(product([slash(v) for v in large] + [GAMMA5]))[1]
float_large = trace(product([slash([float(x) for x in v]) for v in large]
                            + [GAMMA5]))[1]
assert exact_large == 4 * int(sp.Matrix(large).det())
assert abs(float_large - exact_large) > abs(exact_large)

# ---- polarized electron on a fixed Coulomb centre ----
energy, momentum = F(5, 4), F(3, 4)
cos_theta, sin_theta = F(3, 5), F(4, 5)
direction_in = (F(0), F(0), F(1))
direction_out = (sin_theta, F(0), cos_theta)
assert energy ** 2 - momentum ** 2 == 1


def spin_density(direction, helicity):
    p = [energy] + [momentum * n for n in direction]
    s = [helicity * momentum] + [helicity * energy * n for n in direction]
    mass_part = slash(p)
    mass_part[0] = F(1)
    spin_part = {A: c / 2 for A, c in multiply(GAMMA5, slash(s)).items()}
    spin_part[0] = F(1, 2)
    return multiply(mass_part, spin_part)


def dirac_spinor(direction, helicity):
    n = [float(x) for x in direction]
    H = beta + float(momentum) * sum(n[k] * alpha_matrices[k]
                                     for k in range(3))
    spin = np.kron(one2, sum(n[k] * sigma[k] for k in range(3)))
    values, vectors = np.linalg.eigh(H + 0.1 * spin)
    target = float(energy) + 0.1 * helicity
    column = int(np.argmin(abs(values - target)))
    assert abs(values[column] - target) < 1e-12
    return vectors[:, column]


half_sin2, half_cos2 = (1 - cos_theta) / 2, (1 + cos_theta) / 2
T, overlap2 = {}, {}
for h_out in (1, -1):
    for h_in in (1, -1):
        re, im = trace(product([spin_density(direction_out, h_out), GAMMA0,
                                spin_density(direction_in, h_in), GAMMA0]))
        assert im == 0
        T[h_out, h_in] = re
        amplitude = np.vdot(dirac_spinor(direction_out, h_out),
                            dirac_spinor(direction_in, h_in))
        overlap2[h_out, h_in] = abs(amplitude) ** 2
        assert abs(4 * float(energy) ** 2 * overlap2[h_out, h_in]
                   - float(re)) < 1e-11
        closed = (4 * energy ** 2 * half_cos2 if h_out == h_in
                  else 4 * half_sin2)
        assert re == closed
T_sum = T[1, 1] + T[-1, 1]
assert T_sum == T[1, -1] + T[-1, -1]
flip_fraction = T[-1, 1] / T_sum

Z = 1
fine_structure = pc["fine-structure constant"][0]
c = 1 / fine_structure
bohr = pc["Bohr radius"][0] * 1e10
rest_energy = pc["electron mass energy equivalent in MeV"][0] * 1e6
q2 = 2 * momentum ** 2 * (1 - cos_theta)
cross_au = Z ** 2 * float(T_sum) / (c ** 4 * float(q2) ** 2)

# golden rule with a numerical Coulomb transform and numerical velocity


def screened_integral(screening):
    return quad(lambda x: np.exp(-screening * x), 0, 400,
                weight="sin", wvar=1.0, limit=400)[0]


coulomb_integral = (4 * screened_integral(0.05)
                    - screened_integral(0.10)) / 3
p_au, q_au = float(momentum) * c, sqrt(float(q2)) * c
step = 1e-3 * p_au


def total_energy(p):
    return c * sqrt(p * p + c * c)


velocity = (total_energy(p_au + step) - total_energy(p_au - step)) / (2 * step)
V_q = 4 * pi * Z * coulomb_integral / q_au ** 2
states_per_energy = p_au ** 2 / ((2 * pi) ** 3 * velocity)
golden = (2 * pi * V_q ** 2 * (overlap2[1, 1] + overlap2[-1, 1])
          * states_per_energy / velocity)
# remaining screening error after extrapolation is a few 1e-5
assert abs(golden / cross_au - 1) < 2e-4

# ---- output ----
print("mask products checked (count):", pairs_checked)
print("random strings checked (count):", strings_checked)
A, B = 13, 6
swaps, squares = sign_counts(A, B)
print(f"sample masks A, B (binary): {A:04b} {B:04b}")
print(f"A xor B (binary): {A ^ B:04b}")
print("swaps, negative squares, sign:", swaps, squares, SIGN[A][B])
print("contraction factor by grade:", dict(sorted(contraction_factors.items())))
sample = {"a": (2, 1, 0, 1), "b": (1, 0, 2, 1),
          "c": (3, 1, 1, 0), "d": (1, 2, 0, 2)}
state = {0: 1}
for name, v in sample.items():
    state = multiply(state, slash(v))
    print(f"vector {name} (dimensionless):", v)
    print("  state {mask: coefficient}:",
          {m: x for m, x in sorted(state.items()) if x})
print("trace abcd (real, imag):", trace(state))
print("trace abcd gamma5 (real, imag):", trace(multiply(state, GAMMA5)))
print("determinant of a,b,c,d:", sp.Matrix(list(sample.values())).det())
for n, (calls, bits) in costs.items():
    print(f"n={n}: multiplications {calls}, largest coefficient {bits} bits")
print("pairing terms by length:", pairing_terms)
print("large-vector base N:", N)
print("large-vector offsets:", offsets)
print("large gamma5 trace, exact imag:", exact_large)
print(f"large gamma5 trace, double imag: {float_large:.6e}")
print("E/(m c^2), p/(m c):", energy, momentum)
print("cos(theta), sin(theta):", cos_theta, sin_theta)
print("T no flip (m^2 c^2):", T[1, 1])
print("T flip (m^2 c^2):", T[-1, 1])
print("T summed (m^2 c^2):", T_sum)
print("flip fraction (exact):", flip_fraction)
print(f"flip fraction (decimal): {float(flip_fraction):.6f}")
print("q^2 (m^2 c^2):", q2)
print(f"speed of light (atomic units): {c:.6f}")
print(f"electron rest energy (eV): {rest_energy:.2f}")
print(f"kinetic energy (eV): {float(energy - 1) * rest_energy:.2f}")
print(f"de Broglie wavelength (angstrom): {2 * pi / p_au * bohr:.6f}")
print(f"Z alpha / (v/c): {Z * fine_structure * float(energy / momentum):.5f}")
print(f"cross section (bohr^2/sr): {cross_au:.6e}")
print(f"cross section (angstrom^2/sr): {cross_au * bohr ** 2:.6e}")
print(f"golden rule / trace formula: {golden / cross_au:.6f}")
print("checks complete")
```

It prints:

```
mask products checked (count): 1024
random strings checked (count): 63
sample masks A, B (binary): 1101 0110
A xor B (binary): 1011
swaps, negative squares, sign: 3 1 1
contraction factor by grade: {0: 4, 1: -2, 2: 0, 3: 2, 4: -4}
vector a (dimensionless): (2, 1, 0, 1)
  state {mask: coefficient}: {1: 2, 2: -1, 8: -1}
vector b (dimensionless): (1, 0, 2, 1)
  state {mask: coefficient}: {0: 1, 3: 1, 5: -4, 6: 2, 9: -1, 10: 1, 12: -2}
vector c (dimensionless): (3, 1, 1, 0)
  state {mask: coefficient}: {2: -2, 4: 9, 7: 1, 8: 4, 11: 2, 13: -7, 14: 3}
vector d (dimensionless): (1, 2, 0, 2)
  state {mask: coefficient}: {0: 4, 3: 6, 5: -25, 6: 25, 9: -8, 10: 14, 12: -19, 15: 9}
trace abcd (real, imag): (16, 0)
trace abcd gamma5 (real, imag): (0, -36)
determinant of a,b,c,d: -9
n=10: multiplications 272, largest coefficient 34 bits
n=50: multiplications 1552, largest coefficient 161 bits
n=100: multiplications 3152, largest coefficient 325 bits
n=200: multiplications 6352, largest coefficient 652 bits
pairing terms by length: {4: 3, 6: 15, 8: 105, 10: 945}
large-vector base N: 1000000000000
large-vector offsets: [[0, 1, 2, 3], [1, 3, 0, 2], [2, 0, 1, 5], [3, 2, 7, 1]]
large gamma5 trace, exact imag: 336000000000764
large gamma5 trace, double imag: -4.831888e+21
E/(m c^2), p/(m c): 5/4 3/4
cos(theta), sin(theta): 3/5 4/5
T no flip (m^2 c^2): 5
T flip (m^2 c^2): 4/5
T summed (m^2 c^2): 29/5
flip fraction (exact): 4/29
flip fraction (decimal): 0.137931
q^2 (m^2 c^2): 9/20
speed of light (atomic units): 137.035999
electron rest energy (eV): 510998.95
kinetic energy (eV): 127749.74
de Broglie wavelength (angstrom): 0.032351
Z alpha / (v/c): 0.01216
cross section (bohr^2/sr): 8.122024e-08
cross section (angstrom^2/sr): 2.274398e-08
golden rule / trace formula: 0.999951
checks complete
```
